# Spin Nernst Edge Accumulation in an Open-Circuit Metal Strip: test program

```python
# Edge spin accumulation in an open-circuit metal strip with a thermal gradient.
# Result under test, at the edge y = +w/2:
#   Va = 2 lam tanh(w/(2 lam)) S G (theta - theta_N) / (1 + theta^2 t),
#   t = (2 lam/w) tanh(w/(2 lam)).
# Va = V_up - V_down, where V_s = -(electrochemical potential)/e, e > 0.
# S: Seebeck coefficient; G = dT/dx; lam: spin diffusion length; w: width.
# theta: spin Hall angle; theta_N: spin Nernst angle (alpha = theta_N sigma S).
# Lengths are in nm, voltages in nV, so fields are in nV/nm = V/m.
import numpy as np
from scipy import constants as const
from scipy.special import expit


def solve_strip(theta, seebeck, nernst, width, lam, field=None,
                heat_angle=0.0, heat_length=1.0, n=600):
    """Finite volumes for the two channel potentials and the field E_x.

    seebeck = S G and nernst = (alpha/sigma) G. With field=None the net
    current is set to zero; otherwise E_x is held at the given value.
    heat_angle switches on a spin-temperature difference between channels.
    """
    m = n + 1
    h = width / n
    y = np.linspace(-width / 2, width / 2, m)
    face = 0.5 * (y[1:] + y[:-1])
    cell = np.full(m, h)
    cell[0] = cell[-1] = h / 2
    heat_drive = (heat_angle * seebeck * np.cosh(face / heat_length)
                  / np.cosh(width / (2 * heat_length)))
    a = np.zeros((2 * m + 1, 2 * m + 1))
    b = np.zeros(2 * m + 1)
    for offset, spin in ((0, 1), (m, -1)):
        for i in range(n):
            left, right = offset + i, offset + i + 1
            known = spin * (heat_drive[i] - nernst)
            for row, sign in ((left, 1), (right, -1)):
                a[row, left] += sign / h
                a[row, right] -= sign / h
                a[row, -1] += sign * spin * theta
                b[row] -= sign * known
            # longitudinal current of this channel through this slice
            a[-1, left] -= spin * theta
            a[-1, right] += spin * theta
            a[-1, -1] += h
            b[-1] += h * seebeck
        for i in range(m):
            rate = spin * cell[i] / (2 * lam**2)
            a[offset + i, i] += rate
            a[offset + i, m + i] -= rate
    # charge conservation makes one balance redundant: fix the zero of voltage
    a[m, :] = 0.0
    a[m, 0] = a[m, m] = 1.0
    b[m] = 0.0
    if field is not None:
        a[-1, :] = 0.0
        a[-1, -1] = 1.0
        b[-1] = field
    x = np.linalg.solve(a, b)
    return y, x[:m] - x[m:2 * m], x[-1]


def fill_factor(width, lam):
    return 2 * lam / width * np.tanh(width / (2 * lam))


def edge_formula(theta, seebeck, nernst, width, lam):
    t = fill_factor(width, lam)
    return width * t * (theta * seebeck - nernst) / (1 + theta**2 * t)


def field_formula(theta, seebeck, nernst, width, lam):
    t = fill_factor(width, lam)
    return (seebeck + theta * nernst * t) / (1 + theta**2 * t)


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


# ---- inputs of the worked example (round model values) ----
resistivity = 200.0        # micro-ohm cm
S = -10.0                  # microvolt/K
gradient = 1.0             # K/micrometre
lam, width, thickness = 2.0, 50.0, 6.0    # nm
length = 5.0               # micrometre
theta, theta_N = -0.30, 0.20
temperature = 300.0        # K
density = 6e22             # electrons per cm^3, free-electron estimate
sigma = 1 / (resistivity * 1e-8)          # S/m
seebeck = S * gradient                    # V/m, since uV/K times K/um = V/m
nernst = theta_N * seebeck

# ---- strip: edge value, field and circulating current ----
# grid error is about (h/lam)^2/8, near 2e-4 for the example
y, profile, E = solve_strip(theta, seebeck, nernst, width, lam)
edge = edge_formula(theta, seebeck, nernst, width, lam)
E_formula = field_formula(theta, seebeck, nernst, width, lam)
assert close(profile[-1], edge, 5e-4)
assert close(profile[0], -edge, 5e-4)
assert close(E, E_formula, 1e-5)
for th, se, ne, wi in ((0.8, 7.0, -3.0, 4.0), (-0.6, 5.0, 2.0, 9.0)):
    _, prof, ex = solve_strip(th, se, ne, wi, lam)
    assert close(prof[-1], edge_formula(th, se, ne, wi, lam), 5e-4)
    assert close(ex, field_formula(th, se, ne, wi, lam), 5e-4)

drive = theta * E_formula - nernst


def local_current(position):
    shape = np.cosh(position / lam) / np.cosh(width / (2 * lam))
    return sigma * (E_formula - seebeck + theta * drive * shape)


faces = 0.5 * (y[1:] + y[:-1])
numeric_current = sigma * (E - seebeck
                           + theta / 2 * np.diff(profile) / np.diff(y))
j_edge, j_centre = local_current(width / 2), local_current(0.0)
assert np.max(abs(numeric_current - local_current(faces))) < 1e-3 * abs(j_edge)

# ---- direct thermal part alone, and equivalent charge current ----
reach = 2 * lam * np.tanh(width / (2 * lam))
direct_part = -reach * nernst
hall_part = reach * theta * E_formula
_, shorted, _ = solve_strip(theta, seebeck, nernst, width, lam, field=0.0)
assert close(shorted[-1], direct_part, 5e-4)
_, biased, _ = solve_strip(theta, 0.0, 0.0, width, lam, field=1.0)
mean_current = sigma * (1.0 + theta * biased[-1] / width)
j_equivalent = sigma * seebeck * (theta - theta_N) / theta
assert close(mean_current * profile[-1] / biased[-1], j_equivalent, 1e-3)

# ---- spin diffusion length from a hopping chain with spin loss ----
loss_time, diffusion = 200.0, 0.5         # unit steps in space and time
chain = np.zeros(200)
chain[0] = 1.0
for _ in range(4000):
    chain[1:-1] = (1 - 1 / loss_time) * 0.5 * (chain[2:] + chain[:-2])
decay = 20 / np.log(chain[10] / chain[30])
assert close(decay, np.sqrt(diffusion * loss_time), 0.01)

# ---- transport coefficients from differences of the Fermi function ----
k_eV = const.k / const.e
lorenz = np.pi**2 / 3 * k_eV**2
growth = -S * 1e-6 / (lorenz * temperature)
slope = (theta - theta_N) * S * 1e-6 / (lorenz * temperature)


def fermi_coefficients(angle_slope):
    kT = k_eV * temperature
    eps = np.linspace(-40 * kT, 40 * kT, 8001)
    step = eps[1] - eps[0]
    d_mu, d_T = 1e-3 * kT, 1e-3 * temperature
    df_dmu = (expit((d_mu - eps) / kT) - expit((-d_mu - eps) / kT)) / (2 * d_mu)
    df_dT = (expit(-eps / (k_eV * (temperature + d_T)))
             - expit(-eps / (k_eV * (temperature - d_T)))) / (2 * d_T)
    conductivity = np.exp(growth * eps)
    angle = theta + angle_slope * eps
    total = np.sum(conductivity * df_dmu) * step
    mean_angle = np.sum(conductivity * angle * df_dmu) * step / total
    s_coef = -np.sum(conductivity * df_dT) * step / total
    n_coef = -np.sum(conductivity * angle * df_dT) * step / total
    weight = conductivity * df_dmu * step / total
    covariance = np.sum(weight * angle * eps) - mean_angle * np.sum(weight * eps)
    return mean_angle, s_coef, n_coef, covariance / temperature


angle_T, S_T, N_T, cov_T = fermi_coefficients(slope)
source_T = angle_T * S_T - N_T
assert close(source_T, cov_T, 1e-4)
# the low-temperature law drops terms of relative order (kT growth)^2
assert close(source_T, lorenz * temperature * slope, 0.01)
scale = 1e6 * gradient                    # V/K to V/m for this gradient
_, prof, _ = solve_strip(angle_T, S_T * scale, N_T * scale, width, lam)
mott_edge = (reach * lorenz * temperature * slope * scale
             / (1 + angle_T**2 * fill_factor(width, lam)))
assert close(prof[-1], mott_edge, 0.01)
angle_c, S_c, N_c, _ = fermi_coefficients(0.0)
_, flat, _ = solve_strip(angle_c, S_c * scale, N_c * scale, width, lam)
flat_direct = -reach * N_c * scale
flat_ratio = abs(flat[-1] / flat_direct)
assert abs(flat_direct) > 1.0 and flat_ratio < 1e-6

# ---- neglected: separate spin temperatures ----
# Flat flip rate: the spin-flip rate is taken not to vary with energy.
# Another energy dependence changes the size of the effect, and can cancel
# it or reverse its sign.
# tolerance covers the feedback of relative order theta^2 t


def heat_correction(heat_length):
    return theta * heat_length / ((theta - theta_N) * (lam + heat_length))


for heat_length in (0.5 * lam, lam):
    _, warm, _ = solve_strip(theta, seebeck, nernst, width, lam,
                             heat_angle=theta, heat_length=heat_length)
    assert close(warm[-1] / profile[-1] - 1, heat_correction(heat_length), 0.02)

# ---- neglected: accumulation on the top and bottom film surfaces ----


def net_current(field):
    total = field - seebeck
    for size in (width, thickness):
        _, prof_s, _ = solve_strip(theta, seebeck, nernst, size, lam, field=field)
        total += theta * prof_s[-1] / size
    return total


net0, net1 = net_current(0.0), net_current(seebeck)
E_film = -net0 * seebeck / (net1 - net0)
edge_film = reach * (theta * E_film - nernst)
t_w, t_d = fill_factor(width, lam), fill_factor(thickness, lam)
film_formula = (reach * seebeck * (theta - theta_N)
                / (1 + theta**2 * (t_w + t_d)))
assert close(edge_film, film_formula, 5e-4)
film_change = film_formula / edge - 1

# ---- neglected: finite mean free path and smaller effects ----
n_SI = density * 1e6
k_F = (3 * np.pi**2 * n_SI)**(1 / 3)
free_path = sigma * const.hbar * k_F / (n_SI * const.e**2) * 1e9
fermi_energy = (const.hbar * k_F)**2 / (2 * const.m_e) / const.e

print(f"Resistivity: {resistivity:.0f} micro-ohm cm")
print(f"Seebeck coefficient: {S:.1f} uV/K")
print(f"Temperature: {temperature:.0f} K")
print(f"Temperature gradient: {gradient:.1f} K/um")
print(f"Spin diffusion length: {lam:.1f} nm")
print(f"Strip width: {width:.0f} nm")
print(f"Film thickness: {thickness:.0f} nm")
print(f"Strip length: {length:.0f} um")
print(f"Spin Hall angle: {theta:.2f} (no unit)")
print(f"Spin Nernst angle: {theta_N:.2f} (no unit)")
print(f"Temperature drop along strip: {gradient * length:.1f} K")
print(f"Seebeck field S G: {seebeck:.3f} V/m")
print(f"Open-circuit field with feedback: {E_formula:.4f} V/m")
print(f"Field times strip length: {E_formula * length:.2f} uV")
print(f"Factor t for the width: {t_w:.4f} (no unit)")
print(f"Feedback theta^2 t: {theta**2 * t_w:.5f} (no unit)")
print(f"Spin Hall part of edge Va: {hall_part:.3f} nV")
print(f"Direct thermal part of edge Va: {direct_part:.3f} nV")
print(f"Total edge Va, formula: {edge:.3f} nV")
print(f"Total edge Va, numerical: {profile[-1]:.3f} nV")
print(f"Edge mu_up - mu_down: {-edge:.3f} neV")
for wi in (2.0, 4.0, 10.0):
    value = edge_formula(theta, seebeck, nernst, wi, lam)
    print(f"Edge Va for width {wi:.0f} nm: {value:.3f} nV")
print(f"Current density at edge, no film surfaces: {j_edge / 1e4:.2f} A/cm2")
print(f"Current density at centre, no film surfaces: {j_centre / 1e4:.2f} A/cm2")
print(f"Equivalent charge current: {j_equivalent / 1e4:.1f} A/cm2")
print(f"Log-slope of conductivity: {growth:.3f} per eV")
print(f"Slope of spin Hall angle: {slope:.3f} per eV")
print(f"Drive from Fermi integrals: {source_T * 1e6:.4f} uV/K")
print(f"Drive from low-T law: {lorenz * temperature * slope * 1e6:.4f} uV/K")
print(f"Constant angle, direct part: {flat_direct:.3f} nV")
print(f"Constant angle, |total/direct|: {flat_ratio:.1e} (no unit)")
print(f"Assumed electron density: {density:.1e} per cm3")
print(f"Mean free path: {free_path:.3f} nm")
print(f"Mean free path / spin length: {free_path / lam:.3f} (no unit)")
print(f"Spin-temperature effect, flat flip rate, lamT=lam: {100 * heat_correction(lam):.1f} %")
print(f"Spin-temperature effect, flat flip rate, lamT=lam/2: "
      f"{100 * heat_correction(lam / 2):.1f} %")
print(f"Film-surface effect: {100 * film_change:.2f} %")
print(f"Peltier coupling S^2/L0: {100 * (S * 1e-6)**2 / lorenz:.2f} %")
print(f"Fermi energy: {fermi_energy:.2f} eV")
print(f"kT / Fermi energy: {k_eV * temperature / fermi_energy:.4f} (no unit)")
print(f"lam G / T: {lam * 1e-3 * gradient / temperature:.1e} (no unit)")
print(f"Width / length: {width * 1e-3 / length:.3f} (no unit)")
print("PASS")
```

Output:

```
Resistivity: 200 micro-ohm cm
Seebeck coefficient: -10.0 uV/K
Temperature: 300 K
Temperature gradient: 1.0 K/um
Spin diffusion length: 2.0 nm
Strip width: 50 nm
Film thickness: 6 nm
Strip length: 5 um
Spin Hall angle: -0.30 (no unit)
Spin Nernst angle: 0.20 (no unit)
Temperature drop along strip: 5.0 K
Seebeck field S G: -10.000 V/m
Open-circuit field with feedback: -9.8809 V/m
Field times strip length: -49.40 uV
Factor t for the width: 0.0800 (no unit)
Feedback theta^2 t: 0.00720 (no unit)
Spin Hall part of edge Va: 11.857 nV
Direct thermal part of edge Va: 8.000 nV
Total edge Va, formula: 19.857 nV
Total edge Va, numerical: 19.853 nV
Edge mu_up - mu_down: -19.857 neV
Edge Va for width 2 nm: 8.533 nV
Edge Va for width 4 nm: 14.255 nV
Edge Va for width 10 nm: 19.055 nV
Current density at edge, no film surfaces: -68.51 A/cm2
Current density at centre, no film surfaces: 5.96 A/cm2
Equivalent charge current: -833.3 A/cm2
Log-slope of conductivity: 1.364 per eV
Slope of spin Hall angle: 0.682 per eV
Drive from Fermi integrals: 5.0123 uV/K
Drive from low-T law: 5.0000 uV/K
Constant angle, direct part: -12.010 nV
Constant angle, |total/direct|: 1.6e-14 (no unit)
Assumed electron density: 6.0e+22 per cm3
Mean free path: 0.415 nm
Mean free path / spin length: 0.207 (no unit)
Spin-temperature effect, flat flip rate, lamT=lam: 30.0 %
Spin-temperature effect, flat flip rate, lamT=lam/2: 20.0 %
Film-surface effect: -5.12 %
Peltier coupling S^2/L0: 0.41 %
Fermi energy: 5.59 eV
kT / Fermi energy: 0.0046 (no unit)
lam G / T: 6.7e-06 (no unit)
Width / length: 0.010 (no unit)
PASS
```
